# The commutator of two coupled angular momenta and the scalar triple product: test program

```python
"""
Result under test (hbar = 1):
    [J12^2, J23^2] = -4i T,   T = J1.(J2 x J3),   J12 = J1+J2, J23 = J2+J3,
for any three angular momenta on different factors of a product space.
For three spins 1/2, T has eigenvalues +-sqrt(3)/4 (twice each) and 0 (four times).
Also tested: T from cyclic permutations, T from 6j symbols, and the motion of a
singlet pair in H = A (S1.S2 + S2.S3 + S3.S1) + K T, with A and K in eV.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from sympy import Rational
from sympy.physics.wigner import wigner_6j


def spin_matrices(j):
    """x, y, z matrices of one spin j, with m running from j down to -j."""
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2, (raising - lowering) / 2j, np.diag(m)]


def three_spins(js):
    """Components of the three spins on the full product space."""
    dims = [int(round(2 * j)) + 1 for j in js]
    result = []
    for site in range(3):
        components = []
        for matrix in spin_matrices(js[site]):
            factors = [np.eye(d) for d in dims]
            factors[site] = matrix
            components.append(np.kron(np.kron(factors[0], factors[1]), factors[2]))
        result.append(np.array(components, dtype=complex))
    return result


def dot(a, b):
    return sum(a[k] @ b[k] for k in range(3))


def triple_product(a, b, c):
    total = 0
    for x, y, z in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        total = total + a[x] @ (b[y] @ c[z] - b[z] @ c[y])
    return total


def commutator(a, b):
    return a @ b - b @ a


def coupled_values(a, b):
    low = abs(a - b)
    return [low + k for k in range(int(a + b - low) + 1)]


def recoupling(js, total):
    """Allowed j12, allowed j23 and the overlap matrix from 6j symbols."""
    j1, j2, j3 = js
    list12 = [j for j in coupled_values(j1, j2) if total in coupled_values(j, j3)]
    list23 = [j for j in coupled_values(j2, j3) if total in coupled_values(j1, j)]
    phase = (-1) ** int(j1 + j2 + j3 + total)
    overlap = np.array([[phase * float(wigner_6j(j1, j2, a, j3, total, b))
                         * np.sqrt(float((2 * a + 1) * (2 * b + 1)))
                         for b in list23] for a in list12])
    return list12, list23, overlap


def triple_from_6j(js, total):
    """Matrix of J23^2 and of T in the j12 basis at fixed total J."""
    list12, list23, overlap = recoupling(js, total)
    square12 = np.array([float(j * (j + 1)) for j in list12])
    square23 = np.array([float(j * (j + 1)) for j in list23])
    matrix23 = overlap @ np.diag(square23) @ overlap.T
    return matrix23, 0.25j * (square12[:, None] - square12[None, :]) * matrix23


# Commutator identity for several sets of spins
print("Commutator [J12^2, J23^2] against -4i T (hbar = 1)")
for js in [(0.5, 0.5, 0.5), (0.5, 1.0, 1.5), (1.0, 1.0, 1.0), (1.5, 0.5, 1.0)]:
    J1, J2, J3 = three_spins(js)
    left = commutator(dot(J1 + J2, J1 + J2), dot(J2 + J3, J2 + J3))
    T = triple_product(J1, J2, J3)
    deviation = np.abs(left + 4j * T).max()
    assert np.abs(T).max() > 0.1 and deviation < 1e-11
    assert np.allclose(T, T.conj().T)
    assert all(np.allclose(commutator(T, (J1 + J2 + J3)[k]), 0) for k in range(3))
    print(f"  spins {js}: largest element {np.abs(left).max():.4f},"
          f" deviation below 1e-11: {deviation < 1e-11}")

# Spectrum from 6j symbols against direct diagonalization, unequal spins
mixed = (Rational(1, 2), Rational(1), Rational(3, 2))
from_symbols = []
for total in [Rational(k) for k in range(4)]:
    block = triple_from_6j(mixed, total)[1]
    from_symbols += list(np.linalg.eigvalsh(block)) * int(2 * total + 1)
direct = np.linalg.eigvalsh(triple_product(*three_spins([float(j) for j in mixed])))
assert len(from_symbols) == len(direct) == 24
assert np.allclose(np.sort(from_symbols), direct, atol=1e-10)
print(f"Spins 1/2, 1, 3/2: largest eigenvalue of T, direct {direct[-1]:.6f},"
      f" from 6j {max(from_symbols):.6f}")

# Three spins 1/2
S1, S2, S3 = three_spins((0.5, 0.5, 0.5))
T = triple_product(S1, S2, S3)
S_squared = dot(S1 + S2 + S3, S1 + S2 + S3)
square12 = dot(S1 + S2, S1 + S2)
square23 = dot(S2 + S3, S2 + S3)
comm = commutator(square12, square23)
eigenvalues, vectors = np.linalg.eigh(T)
chiral = np.sqrt(3) / 4
assert np.allclose(eigenvalues, [-chiral] * 2 + [0] * 4 + [chiral] * 2)
print("Eigenvalues of T, three spins 1/2:")
print("  " + " ".join(f"{x + 0.0:.6f}" for x in np.round(eigenvalues, 12)))
print(f"  sqrt(3)/4 = {chiral:.6f}")
comm_values = np.sort(np.linalg.eigvals(comm).imag)
assert np.allclose(comm_values, [-np.sqrt(3)] * 2 + [0] * 4 + [np.sqrt(3)] * 2)
print(f"Commutator eigenvalues: imaginary part from {comm_values[0]:.6f}"
      f" to {comm_values[-1]:.6f}")
for value, spin in [(chiral, 0.5), (-chiral, 0.5), (0.0, 1.5)]:
    space = vectors[:, np.abs(eigenvalues - value) < 1e-8]
    assert np.allclose(S_squared @ space, spin * (spin + 1) * space)
assert np.allclose(T @ T, (15 / 4 * np.eye(8) - S_squared) / 16)

# Permutations made by exchanging tensor indices
identity = np.eye(8).reshape(2, 2, 2, 8)
P12 = identity.transpose(1, 0, 2, 3).reshape(8, 8)
P23 = identity.transpose(0, 2, 1, 3).reshape(8, 8)
assert np.allclose(P12, np.eye(8) / 2 + 2 * dot(S1, S2))
assert np.allclose(P23, np.eye(8) / 2 + 2 * dot(S2, S3))
cycle = P12 @ P23
assert np.allclose(cycle @ cycle @ cycle, np.eye(8))
assert np.allclose(T, 0.25j * (cycle - cycle.T))
assert np.allclose(P12 @ T @ P12, -T)
assert np.isclose(np.trace(cycle), 2)
print(f"Trace of the cyclic permutation: {np.trace(cycle):.0f}")


def pair_singlet(first, second):
    """Singlet on two sites, spin up on the third."""
    state = np.zeros((2, 2, 2), dtype=complex)
    for a, b, sign in [(0, 1, 1), (1, 0, -1)]:
        index = [0, 0, 0]
        index[first], index[second] = a, b
        state[tuple(index)] = sign / np.sqrt(2)
    return state.reshape(8)


# The 6j matrices against explicitly coupled states with J = M = 1/2
up, down = np.array([1.0, 0.0]), np.array([0.0, 1.0])
triplet_plus = np.kron(up, up)
triplet_zero = (np.kron(up, down) + np.kron(down, up)) / np.sqrt(2)
state_one = (np.sqrt(2 / 3) * np.kron(triplet_plus, down)
             - np.sqrt(1 / 3) * np.kron(triplet_zero, up))
basis = np.array([pair_singlet(0, 1), state_one]).T
half = Rational(1, 2)
matrix23, T_block = triple_from_6j((half, half, half), half)
overlap = recoupling((half, half, half), half)[2]
assert np.allclose(basis.conj().T @ square23 @ basis, matrix23)
assert np.allclose(basis.conj().T @ T @ basis, T_block)
assert np.allclose(basis.conj().T @ pair_singlet(1, 2), overlap[:, 0])
print("J = 1/2, rows j12 = 0, 1; columns j23 = 0, 1: overlaps U")
for row in overlap:
    print(f"  {row[0]:.6f}  {row[1]:.6f}")
print("J23^2 in the basis j12 = 0, 1")
for row in matrix23:
    print(f"  {row[0]:.6f}  {row[1]:.6f}")
print(f"Element <j12=0|T|j12=1>: imaginary part {T_block[0, 1].imag:.6f}")

# Uncertainty product in the chiral state with T = +sqrt(3)/4
chiral_state = basis @ np.linalg.eigh(T_block)[1][:, 1]


def mean(operator):
    return np.vdot(chiral_state, operator @ chiral_state)


spread12 = np.sqrt((mean(square12 @ square12) - mean(square12) ** 2).real)
spread23 = np.sqrt((mean(square23 @ square23) - mean(square23) ** 2).real)
bound = abs(mean(comm)) / 2
assert np.isclose(spread12, 1) and np.isclose(spread23, 1)
assert np.isclose(bound, 2 * chiral) and spread12 * spread23 >= bound
print(f"Chiral state: spread of J12^2 {spread12:.4f}, of J23^2 {spread23:.4f},"
      f" lower bound of product {bound:.4f}")

# Worked example: model triangle
A, K = 0.010, 0.002
hbar_eV_fs = constants.hbar / constants.e * 1e15
hartree_eV = constants.physical_constants["Hartree energy in eV"][0]
exchange = A * (dot(S1, S2) + dot(S2, S3) + dot(S3, S1))
H = exchange + K * T
levels = np.linalg.eigvalsh(H)
expected = ([-0.75 * A - chiral * K] * 2 + [-0.75 * A + chiral * K] * 2
            + [0.75 * A] * 4)
assert np.allclose(levels, expected, atol=1e-12)
splitting = levels[2] - levels[0]
print(f"Model triangle: A = {A:.3f} eV, K = {K:.3f} eV")
print(f"  lower doublet pair {levels[0]:.6f} eV")
print(f"  upper doublet pair {levels[2]:.6f} eV")
print(f"  quartet {levels[4]:.6f} eV")
print(f"  chiral splitting {splitting:.6f} eV = {splitting / hartree_eV:.4e} hartree")

step_time = 4 * np.pi * hbar_eV_fs / (3 * np.sqrt(3) * K)
print(f"  hbar = {hbar_eV_fs:.6f} eV fs, time of one move {step_time:.2f} fs")
pairs = [pair_singlet(0, 1), pair_singlet(2, 0), pair_singlet(1, 2)]
print("  time (fs), probability of singlet on 12, on 31, on 23")
for move in range(4):
    evolved = expm(-1j * H * move * step_time / hbar_eV_fs) @ pairs[0]
    probabilities = [abs(np.vdot(pair, evolved)) ** 2 for pair in pairs]
    assert np.isclose(probabilities[move % 3], 1, atol=1e-9)
    print(f"  {move * step_time:8.2f}  " + "  ".join(f"{p:.4f}" for p in probabilities))
reversed_state = expm(-1j * (exchange - K * T) * step_time / hbar_eV_fs) @ pairs[0]
reversed_probability = abs(np.vdot(pairs[2], reversed_state)) ** 2
assert np.isclose(reversed_probability, 1, atol=1e-9)
print(f"  K reversed, after one move: probability on 23 {reversed_probability:.4f}")

print("no test failed")
```

Printed output:

```
Commutator [J12^2, J23^2] against -4i T (hbar = 1)
  spins (0.5, 0.5, 0.5): largest element 1.0000, deviation below 1e-11: True
  spins (0.5, 1.0, 1.5): largest element 4.2426, deviation below 1e-11: True
  spins (1.0, 1.0, 1.0): largest element 4.0000, deviation below 1e-11: True
  spins (1.5, 0.5, 1.0): largest element 4.2426, deviation below 1e-11: True
Spins 1/2, 1, 3/2: largest eigenvalue of T, direct 1.500000, from 6j 1.500000
Eigenvalues of T, three spins 1/2:
  -0.433013 -0.433013 0.000000 0.000000 0.000000 0.000000 0.433013 0.433013
  sqrt(3)/4 = 0.433013
Commutator eigenvalues: imaginary part from -1.732051 to 1.732051
Trace of the cyclic permutation: 2
J = 1/2, rows j12 = 0, 1; columns j23 = 0, 1: overlaps U
  -0.500000  0.866025
  0.866025  0.500000
J23^2 in the basis j12 = 0, 1
  1.500000  0.866025
  0.866025  0.500000
Element <j12=0|T|j12=1>: imaginary part -0.433013
Chiral state: spread of J12^2 1.0000, of J23^2 1.0000, lower bound of product 0.8660
Model triangle: A = 0.010 eV, K = 0.002 eV
  lower doublet pair -0.008366 eV
  upper doublet pair -0.006634 eV
  quartet 0.007500 eV
  chiral splitting 0.001732 eV = 6.3652e-05 hartree
  hbar = 0.658212 eV fs, time of one move 795.91 fs
  time (fs), probability of singlet on 12, on 31, on 23
      0.00  1.0000  0.2500  0.2500
    795.91  0.2500  1.0000  0.2500
   1591.82  0.2500  0.2500  1.0000
   2387.73  1.0000  0.2500  0.2500
  K reversed, after one move: probability on 23 1.0000
no test failed
```
